# Hubbard U from Constrained d Occupations in LAPW: The Anisimov-Gunnarsson Scheme: a numerical check

```python
"""
Result under test: the constrained-occupation formula for the Hubbard U,
  U = [e_d - e_F](n/2+1/2, n/2) - [e_d - e_F](n/2+1/2, n/2-1),
with e_d the spin-up d level of a site whose d shell is held as core,
e_F the level of the reservoir that supplies the electrons, and the two
arguments the spin-up and spin-down d occupations.  It is compared with
a mixed second difference of total energies at fixed electron number.
Example: iron in a neutral sphere, nonrelativistic local spin density,
with the spin-averaged 4s level as reservoir level.
Algebra in hartree and bohr; printed numbers in eV and angstrom.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import roots_jacobi, eval_legendre, expit

EV = constants.physical_constants["Hartree energy in eV"][0]
ANG = constants.physical_constants["Bohr radius"][0] * 1e10
Z = 26
RADIUS_ANG = 1.40
S = RADIUS_ANG / ANG
N_D = 7.0            # reference number of d electrons
N_VALENCE = 8.0      # 3d plus 4s electrons

# ---- radial grid: Lobatto points, mapped to be dense at the nucleus ----
NPTS, STRETCH = 50, 4.0
x = np.concatenate(([-1.0], np.sort(roots_jacobi(NPTS - 2, 1, 1)[0]), [1.0]))
leg = eval_legendre(NPTS - 1, x)
w = 2.0 / (NPTS * (NPTS - 1) * leg**2)
gap = x[:, None] - x[None, :] + np.eye(NPTS)
deriv = leg[:, None] / leg[None, :] / gap
np.fill_diagonal(deriv, 0.0)
np.fill_diagonal(deriv, -deriv.sum(axis=1))
t_map = (x + 1) / 2
r_all = S * np.expm1(STRETCH * t_map) / np.expm1(STRETCH)
jac = S * STRETCH * np.exp(STRETCH * t_map) / np.expm1(STRETCH) / 2
stiff = deriv.T @ ((w / jac)[:, None] * deriv)   # integral of P' Q' dr
stiff = stiff[1:, 1:]                            # P(0) = 0
r, wr = r_all[1:], (w * jac)[1:]
kinetic = 0.5 * stiff / np.sqrt(np.outer(wr, wr))

# Coulomb matrix between charges at grid points, from Poisson's equation
coulomb = np.full((len(r), len(r)), 1.0 / S)
coulomb[:-1, :-1] += np.linalg.inv(stiff[:-1, :-1]) / np.outer(r[:-1], r[:-1])
coulomb = 0.5 * (coulomb + coulomb.T)


def hamiltonian(l, v, log_deriv):
    """Radial Hamiltonian with S R'(S)/R(S) = log_deriv at the surface."""
    h = kinetic + np.diag(v + l * (l + 1) / (2 * r**2))
    h[-1, -1] -= 0.5 * (1 + log_deriv) / (S * wr[-1])
    return 0.5 * (h + h.T)


def pw_fit(rs, a, a1, b1, b2, b3, b4):
    q = np.sqrt(rs)
    den = 2 * a * (b1 * q + b2 * rs + b3 * rs * q + b4 * rs**2)
    return -2 * a * (1 + a1 * rs) * np.log(1 + 1 / den)


def xc_density(up, dn):
    """Exchange-correlation energy per volume (Slater plus Perdew-Wang)."""
    rho = up + dn
    zeta = (up - dn) / rho
    rs = (3 / (4 * np.pi * rho)) ** (1 / 3)
    ex = -0.375 * (3 / np.pi) ** (1 / 3) * ((2 * up) ** (4 / 3)
                                            + (2 * dn) ** (4 / 3))
    e0 = pw_fit(rs, 0.031091, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294)
    e1 = pw_fit(rs, 0.015545, 0.20548, 14.1189, 6.1977, 3.3662, 0.62517)
    ac = -pw_fit(rs, 0.016887, 0.11125, 10.357, 3.6231, 0.88026, 0.49671)
    f = ((1 + zeta) ** (4 / 3) + (1 - zeta) ** (4 / 3) - 2) / (2 ** (4 / 3) - 2)
    f2 = 8 / (9 * (2 ** (4 / 3) - 2))
    ec = e0 + ac * f / f2 * (1 - zeta**4) + (e1 - e0) * f * zeta**4
    return ex + rho * ec


start = Z / r - Z / (r * (1 + 1.8 * r) ** 2)
memory = {"v": np.array([start, start])}


def scf(n_up, n_dn, n_s, shift=0.0):
    """Self-consistent sphere with imposed 3d and 4s occupations."""
    v_hxc = memory["v"].copy()
    v_ext = -Z / r + shift
    volume = wr * 4 * np.pi * r**2
    for _ in range(400):
        charge = np.zeros((2, len(r)))
        band, levels_d, levels_s = 0.0, [], []
        d_state = None
        for spin, n_d in enumerate((n_up, n_dn)):
            shells = ((0, 0.0, [1, 1, 1, n_s / 2]),
                      (1, -2.0, [3, 3]), (2, -3.0, [n_d]))
            for l, log_deriv, occ in shells:
                e, c = np.linalg.eigh(
                    hamiltonian(l, v_ext + v_hxc[spin], log_deriv))
                occ = np.array(occ, dtype=float)
                charge[spin] += c[:, :len(occ)] ** 2 @ occ
                band += e[:len(occ)] @ occ
                if l == 0:
                    levels_s.append(e[3])
                if l == 2:
                    levels_d.append(e[0])
                    if spin == 0:
                        d_state = c[:, 0]
        total = charge.sum(axis=0)
        up, dn = charge / volume
        step = 1e-30
        v_xc = np.array([xc_density(up + 1j * step, dn + 0j).imag,
                         xc_density(up + 0j, dn + 1j * step).imag]) / step
        v_new = coulomb @ total + v_xc
        kin = band - np.sum((v_ext + v_hxc) * charge)
        energy = (kin + v_ext @ total + 0.5 * total @ coulomb @ total
                  + volume @ xc_density(up, dn))
        residual = np.sum(charge * np.abs(v_new - v_hxc))
        if residual < 1e-6:
            break
        v_hxc = v_hxc + 0.4 * (v_new - v_hxc)
    assert residual < 1e-6, "self-consistency not reached"
    memory["v"] = v_hxc
    return {"E": energy, "up": levels_d[0], "dn": levels_d[1],
            "F": np.mean(levels_s), "v": v_ext + v_hxc[0], "d": d_state}


def neutral(n_up, n_dn, shift=0.0):
    return scf(n_up, n_dn, N_VALENCE - n_up - n_dn, shift)


# ---- radial solver against the analytic hydrogen-like 1s level ----
e_1s = np.linalg.eigvalsh(hamiltonian(0, -Z / r, 0.0))[0]
assert abs(e_1s + Z**2 / 2) < 1e-4

# ---- what the level differences mean in the atomic-limit energy ----
a, b, n, U, J = sp.symbols("a b n U J")
model = U * (a + b) * (a + b - 1) / 2 - J * (a * (a - 1) + b * (b - 1)) / 2
half = sp.Rational(1, 2)


def model_at(expr, p, q):
    return expr.subs({a: p, b: q}, simultaneous=True)


lev_a, lev_b = sp.diff(model, a), sp.diff(model, b)
assert sp.expand(model_at(lev_a, n/2 + half, n/2)
                 - model_at(lev_a, n/2 + half, n/2 - 1) - U) == 0
assert sp.expand(model_at(lev_a, n/2 + half, n/2)
                 - model_at(lev_a, n/2 - half, n/2) - U + J) == 0
assert sp.expand(model_at(lev_b - lev_a, n/2 + half, n/2 - half) - J) == 0
mixed = (model_at(model, n/2 + 1, n/2) + model_at(model, n/2, n/2 - 1)
         - model_at(model, n/2, n/2) - model_at(model, n/2 + 1, n/2 - 1))
assert sp.expand(mixed - U) == 0

# ---- iron: levels along two paths and total energies at their ends ----
nodes, weights = np.polynomial.legendre.leggauss(5)
up_mid = N_D / 2 + 0.5
dn_values = (N_D / 2, N_D / 2 - 1)
mids, integrals, energy_steps, curvatures = [], [], [], []
for n_dn in dn_values:
    runs = [neutral(up_mid + z / 2, n_dn) for z in nodes]
    f = np.array([q["up"] - q["F"] for q in runs])
    mids.append(runs[2])
    integrals.append(f @ weights / 2)
    curvatures.append((f[1] + f[3] - 2 * f[2]) / (nodes[3] / 2) ** 2)
    upper = neutral(up_mid + 0.5, n_dn)["E"]
    lower = neutral(up_mid - 0.5, n_dn)["E"]
    energy_steps.append(upper - lower)
for area, step_e in zip(integrals, energy_steps):
    assert abs(area - step_e) * EV < 1e-3
hi, lo = mids
d_part = (hi["up"] - lo["up"]) * EV
f_part = -(hi["F"] - lo["F"]) * EV
u_level = d_part + f_part
u_energy = (energy_steps[0] - energy_steps[1]) * EV
mid_error = u_energy - u_level
mid_predicted = (curvatures[0] - curvatures[1]) / 24 * EV
assert abs(mid_error) < 0.2          # size of the midpoint error
assert abs(mid_error - mid_predicted) < 0.02

# ---- another potential zero in one of the two runs ----
SHIFT_EV = 3.0
moved = neutral(up_mid, dn_values[1], SHIFT_EV / EV)
u_moved = (hi["up"] - hi["F"] - moved["up"] + moved["F"]) * EV
d_moved = (hi["up"] - moved["up"]) * EV
assert abs(u_moved - u_level) < 1e-4
assert abs(d_moved - d_part + SHIFT_EV) < 1e-4

# ---- exchange, same-spin difference, and no compensating charge ----
split = neutral(N_D / 2 + 0.5, N_D / 2 - 0.5)
j_level = (split["dn"] - split["up"]) * EV
low_up = neutral(N_D / 2 - 0.5, N_D / 2)
same_spin = (hi["up"] - hi["F"] - low_up["up"] + low_up["F"]) * EV
u_ion = (scf(up_mid, dn_values[0], 1.0)["up"]
         - scf(up_mid, dn_values[1], 1.0)["up"]) * EV
assert u_ion > u_level > 0 and j_level > 0

# ---- can u and its energy derivative build the 3d function? ----
h_free = hamiltonian(2, hi["v"], -1.0)     # no condition at the surface
h_d = hamiltonian(2, hi["v"], -3.0)
edge = np.zeros(len(r))
edge[-1] = 1.0


def linearized_d(offset_ev):
    """3d weight in span(u, udot), lowest energy there relative to e_F."""
    mat = h_free - (hi["up"] + offset_ev / EV) * np.eye(len(r))
    u = np.linalg.solve(mat, edge)
    u /= np.linalg.norm(u)
    udot = np.linalg.solve(mat, u)
    q = np.linalg.qr(np.column_stack([u, udot]))[0]
    lowest = np.linalg.eigvalsh(q.T @ h_d @ q)[0]
    return np.sum((q.T @ hi["d"]) ** 2), (lowest - hi["F"]) * EV


OFFSET_LOW, OFFSET_HIGH = 2.0, 300.0
weight_low, lowest_low = linearized_d(OFFSET_LOW)
weight_high, lowest_high = linearized_d(OFFSET_HIGH)
assert weight_low > 0.99
assert abs(lowest_low - (hi["up"] - hi["F"]) * EV) < 0.1
assert weight_high < 0.1 and lowest_high > 20

# ---- kinetic curvature of a noninteracting hybridized level ----
T_HOP = 1.0


def kinetic_curvature(v_hyb, size):
    """d2E/dn2 per spin; even-parity half of a chain, level at its centre."""
    h = 0.1 * v_hyb**2 / (2 * T_HOP)
    off = np.full(size - 1, T_HOP)
    off[0], off[1] = v_hyb, np.sqrt(2) * T_HOP
    sums = []
    for lam in (-h, 0.0, h):
        diag = np.zeros(size)
        diag[0] = lam
        e = np.sort(eigvalsh_tridiagonal(diag, off, lapack_driver="sterf"))
        sums.append(e[:size // 2].sum())
    return -h**2 / (sums[0] + sums[2] - 2 * sums[1])


kin_rows = []
for v_hyb in (0.3, 0.4):
    value = 2 * kinetic_curvature(v_hyb, 3000) - kinetic_curvature(v_hyb, 1500)
    gamma = np.pi * v_hyb**2 / (2 * np.pi * T_HOP)
    assert abs(value / (np.pi * gamma) - 1) < 0.03
    kin_rows.append((v_hyb, gamma, value, np.pi * gamma))

# ---- Fermi-level change of a rigid host of L cells, one electron moved ----
SMEAR = 0.1
host_rows = []
for cells in (100, 200):
    band_e = -2 * T_HOP * np.cos(2 * np.pi * np.arange(cells) / cells)

    def fermi(number):
        return brentq(lambda m: 2 * expit((m - band_e) / SMEAR).sum() - number,
                      -6, 6, xtol=1e-13)

    change = fermi(cells + 0.5) - fermi(cells - 0.5)
    expected = np.pi * T_HOP / cells
    assert abs(change / expected - 1) < 0.02
    host_rows.append((cells, change, expected))

# ---- output ----
print(f"sphere radius                       {RADIUS_ANG:.2f} angstrom")
print(f"nuclear charge                      {Z}")
print(f"reference d electrons n             {N_D:.0f}")
print(f"3d + 4s electrons                   {N_VALENCE:.0f}")
for name, run, n_dn in (("A", hi, dn_values[0]), ("B", lo, dn_values[1])):
    print(f"run {name}: d up, d down, 4s             {up_mid:.1f}, {n_dn:.1f}, "
          f"{N_VALENCE - up_mid - n_dn:.1f} electrons")
    print(f"run {name}: e_d up                       {run['up']*EV:.3f} eV")
    print(f"run {name}: e_F (mean 4s level)          {run['F']*EV:.3f} eV")
    print(f"run {name}: e_d - e_F                    "
          f"{(run['up']-run['F'])*EV:.3f} eV")
print(f"d-level difference A-B              {d_part:.3f} eV")
print(f"Fermi-level correction              {f_part:.3f} eV")
print(f"U from level formula                {u_level:.3f} eV")
print(f"U from level formula                {u_level/EV:.4f} hartree")
for name, area, de in zip("AB", integrals, energy_steps):
    print(f"path {name}: integral of e_d - e_F       {area*EV:.4f} eV")
    print(f"path {name}: total-energy difference     {de*EV:.4f} eV")
print(f"U from total energies               {u_energy:.3f} eV")
print(f"midpoint error, found               {mid_error:.4f} eV")
print(f"midpoint error, predicted           {mid_predicted:.4f} eV")
print(f"potential shift in run B            {SHIFT_EV:.1f} eV")
print(f"  d-level difference after shift    {d_moved:.3f} eV")
print(f"  U after shift                     {u_moved:.3f} eV")
print(f"J from spin splitting               {j_level:.3f} eV")
print(f"U - J                               {u_level-j_level:.3f} eV")
print(f"same-spin level difference          {same_spin:.3f} eV")
print(f"U with 4s charge fixed at 1         {u_ion:.3f} eV")
for off_e, wt, low_e in ((OFFSET_LOW, weight_low, lowest_low),
                         (OFFSET_HIGH, weight_high, lowest_high)):
    print(f"linearization energy above e_d      {off_e:.0f} eV")
    print(f"  3d weight in span(u, udot)        {wt:.5f}")
    print(f"  lowest d energy minus e_F         {low_e:.2f} eV")
print(f"chain hopping                       {T_HOP:.1f} eV")
for v_hyb, gamma, value, formula in kin_rows:
    print(f"V = {v_hyb:.1f} eV: Gamma                 {gamma:.4f} eV")
    print(f"  kinetic curvature, pi*Gamma       {value:.4f}, {formula:.4f} eV")
print(f"host smearing                       {SMEAR:.1f} eV")
for cells, change, expected in host_rows:
    print(f"L = {cells}: e_F change, 1/(L g)      "
          f"{change:.5f}, {expected:.5f} eV")
print("all tests passed")
```

Running it gives:

```
sphere radius                       1.40 angstrom
nuclear charge                      26
reference d electrons n             7
3d + 4s electrons                   8
run A: d up, d down, 4s             4.0, 3.5, 0.5 electrons
run A: e_d up                       4.234 eV
run A: e_F (mean 4s level)          -6.570 eV
run A: e_d - e_F                    10.804 eV
run B: d up, d down, 4s             4.0, 2.5, 1.5 electrons
run B: e_d up                       -0.044 eV
run B: e_F (mean 4s level)          -8.141 eV
run B: e_d - e_F                    8.097 eV
d-level difference A-B              4.278 eV
Fermi-level correction              -1.571 eV
U from level formula                2.707 eV
U from level formula                0.0995 hartree
path A: integral of e_d - e_F       10.7799 eV
path A: total-energy difference     10.7799 eV
path B: integral of e_d - e_F       8.0685 eV
path B: total-energy difference     8.0685 eV
U from total energies               2.711 eV
midpoint error, found               0.0041 eV
midpoint error, predicted           0.0042 eV
potential shift in run B            3.0 eV
  d-level difference after shift    1.278 eV
  U after shift                     2.707 eV
J from spin splitting               0.814 eV
U - J                               1.893 eV
same-spin level difference          1.895 eV
U with 4s charge fixed at 1         16.155 eV
linearization energy above e_d      2 eV
  3d weight in span(u, udot)        0.99999
  lowest d energy minus e_F         10.81 eV
linearization energy above e_d      300 eV
  3d weight in span(u, udot)        0.00424
  lowest d energy minus e_F         243.34 eV
chain hopping                       1.0 eV
V = 0.3 eV: Gamma                 0.0450 eV
  kinetic curvature, pi*Gamma       0.1415, 0.1414 eV
V = 0.4 eV: Gamma                 0.0800 eV
  kinetic curvature, pi*Gamma       0.2509, 0.2513 eV
host smearing                       0.1 eV
L = 100: e_F change, 1/(L g)      0.03128, 0.03142 eV
L = 200: e_F change, 1/(L g)      0.01564, 0.01571 eV
all tests passed
```
